# Valence electron counts of four metallocenes and the eighteen-electron rule

## Problem

Bis(cyclopentadienyl) complexes M(C₅H₅)₂ are volatile molecules of the type considered as metal precursors in atomic layer deposition. The metal sits between two flat five-membered carbon rings and is bound to all five carbon atoms of each. Take M = Mn, Fe, Co and Ni, in groups 7, 8, 9 and 10 of the periodic table.

(a) Find the number of valence electrons of each neutral complex, in the sense of the eighteen-electron rule.

(b) Decide which complex satisfies the rule, and find the charge that would bring each of the others to eighteen.

(c) Explain the number eighteen with a simple orbital model, and find the energy gap above the eighteenth electron in that model.

The rule's count includes the metal 3d and 4s electrons and the π electrons of the bound ring carbons. It leaves out the inner shells and the electrons in the C–C and C–H σ bonds. The rule says that a count of eighteen often goes with a closed shell. It is a guide and not a law of stability.

For part (c), the filled π orbitals of the rings are called donors. All donors have energy $-\Delta$, and all nine metal valence orbitals (one 4s, three 4p, five 3d) have energy zero. The orbitals are treated as orthogonal, and electron repulsion and the empty ring orbitals are left out. The coupling between a donor and a metal orbital is $\kappa$ times their overlap $S$, with the round values $\Delta=\kappa=0.2$ hartree. Overlaps are computed with single-Gaussian orbitals (exponents 0.2 for metal s and p, 0.5 for metal d and 0.3 for carbon p, in bohr⁻²) for two parallel, eclipsed rings of radius 2.3 bohr, with each ring plane 3.1 bohr from the metal. The ring orbitals are normalized as in the Hückel model, which neglects the overlap between different carbon orbitals; this convention affects the values of $S$ and the gap. The donors and the metal orbitals can be combined into matched pairs, in which each donor combination couples to one metal combination only. The weakest coupling within such a pair has $S=0.401$.

## First estimate by scaling

**The count.** A ring carbon has four valence electrons. It forms three σ bonds, two to neighbouring carbons and one to hydrogen, and supplies one electron to each. One electron is left for the π system, so the ligand contribution scales with the number of bound carbons, here ten. The metal contribution is its group number $g$. The estimate is

$$N\approx g+10 .$$

It rises by one from each metal to the next, from 17 for Mn to 20 for Ni.

**The capacity.** If the closed shell is set by the metal alone, its size scales with the number of metal valence orbitals: nine orbitals with two electrons each hold 18. This does not change along the row, while $N$ does, so one complex of the four should fit, the one with $g=8$.

**The gap.** Let the donor and the metal orbital of a matched pair be coupled by $v=\kappa S$. Reversing the sign of one orbital reverses the sign of $v$ but cannot change an energy, so the upward shift of the metal level depends on $v^2$. For weak coupling the leading term is proportional to $v^2$, and the only other energy available is $\Delta$. Hence the shift is of order $v^2/\Delta$. With a coefficient of one and the weakest coupling,

$$v=0.2\times0.401=0.0802\ \text{hartree},\qquad
\frac{v^2}{\Delta}=\frac{0.00643}{0.2}\approx0.032\ \text{hartree}.$$

Three points remain open: whether the count survives a full account of all electrons, why the ring orbitals do not enlarge the capacity, and how good the coefficient in the gap is.

## Exact solution

### Counting with neutral fragments

A neutral C₅H₅ ring has $5\times4+5\times1=25$ valence electrons. Its five C–C and five C–H σ bonds hold $2\times10=20$ of them, which leaves five π electrons. The metal atom brings $g$ electrons. A complex of charge $q$, in units of the elementary charge, has lost $q$ electrons, so

$$N=g+2\times5-q=g+10-q. \tag{1}$$

### Counting with ions

The complex can also be divided into M²⁺ and two C₅H₅⁻ ions. The Hückel model of the ring shows why the anion is a natural unit. Let $c_j$ be the amplitude on carbon $j$, $\alpha$ the energy of a carbon p orbital and $\beta<0$ the coupling between neighbours. The equation for the amplitudes is

$$\alpha c_j+\beta\,(c_{j-1}+c_{j+1})=E\,c_j .$$

Since the ring closes after five steps, $c_j=e^{2\pi i m j/5}$ with $m=0,\pm1,\pm2$ is a solution. Dividing by $c_j$ gives

$$E_m=\alpha+\beta\left(e^{-2\pi i m/5}+e^{2\pi i m/5}\right)=\alpha+2\beta\cos\frac{2\pi m}{5}.$$

Measured from $\alpha$ in units of $|\beta|$, the levels are $-2$ for $m=0$, $-0.618$ for $m=\pm1$ and $+1.618$ for $m=\pm2$. Three orbitals lie below $\alpha$ and hold six electrons. The neutral ring has five π electrons and so one vacancy; the anion has six and fills the set.

The ion M²⁺ keeps $g-2$ valence electrons, and the neutral complex has

$$N=(g-2)+2\times6=g+10 .$$

The two electrons taken from the metal reappear on the rings. The conventions differ in where they place these electrons, not in the total. Mixing them, for example by adding twelve ring electrons to a neutral metal atom, would count two electrons twice.

### Counting from all electrons

A third count starts from the nuclear charges and uses neither division into fragments. With metal atomic number $Z$, ten carbons and ten hydrogens, the molecule has

$$Z+10\times6+10\times1-q=Z+70-q$$

electrons. Three groups are left out of the valence count: 18 in the argon core of the metal, 20 in the carbon 1s shells, and 40 in the twenty σ bonds. Therefore

$$N=Z+70-q-18-20-40=Z-8-q .$$

For these four metals the electrons outside the argon core number $g=Z-18$. Substituting $Z=g+18$ gives $N=g+10-q$, which is equation (1). The results for the neutral complexes are:

| M | $g$ | $Z$ | all electrons | $N$ |
|---|---|---|---|---|
| Mn | 7 | 25 | 95 | 17 |
| Fe | 8 | 26 | 96 | 18 |
| Co | 9 | 27 | 97 | 19 |
| Ni | 10 | 28 | 98 | 20 |

The iron complex, ferrocene, is the one that satisfies the rule. Setting $N=18$ in equation (1) gives

$$q=g-8,$$

so the manganese complex would need charge $-1$, the cobalt complex $+1$ and the nickel complex $+2$. This is arithmetic; it does not show that each ion is stable.

### Why eighteen: which orbitals couple

Each ring has three filled π orbitals, with $m=0,\pm1$, so the two rings supply six donors. Together with nine metal orbitals this makes fifteen orbitals. The capacity of the low-lying set depends on how many donors find a metal partner.

Symmetry settles which couplings are allowed. Under a rotation by one fifth of a turn about the axis through the rings, the overlap of functions with angular indices $m$ and $m'$ acquires the factor $e^{\pm2\pi i(m-m')/5}$. The rotation leaves the molecule and the integral unchanged, so the overlap vanishes unless $m-m'$ is a multiple of five.

The second symmetry is reflection in the plane through the metal, parallel to the rings. It exchanges the rings, so for each $m$ the two ring orbitals combine into one even and one odd donor. Taking the $z$ axis through the ring centres, the possible partners are:

- $m=0$, even: one donor, with metal s and $d_{z^2}$;
- $m=0$, odd: one donor, with metal $p_z$;
- $m=\pm1$, even: two donors, with metal $p_x$ and $p_y$;
- $m=\pm1$, odd: two donors, with metal $d_{xz}$ and $d_{yz}$.

The remaining metal orbitals, $d_{xy}$ and $d_{x^2-y^2}$, have $m=\pm2$. Their indices differ from those of the donors by 1, 2 or 3 in magnitude, so they couple to none of them.

Symmetry permits a partner for every donor but does not guarantee that the overlap is nonzero. The computed overlap matrix has the singular values 0.705, 0.657, 0.608 (twice) and 0.401 (twice). All six are well away from zero, so the rank of the coupling matrix is $r=6$.

### Why eighteen: the levels

Let $V$ be the $9\times6$ coupling matrix, with metal orbitals as rows and donors as columns. An orbital with donor amplitudes $a$ and metal amplitudes $b$ obeys

$$-\Delta\,a+V^{T}b=E\,a,\qquad V a=E\,b .$$

The singular value decomposition of $V$ supplies matched unit vectors $w$ (donor) and $u$ (metal) with $Vw=vu$ and $V^{T}u=vw$. Since $V$ is $\kappa$ times the overlap matrix, each $v$ is $\kappa$ times one of the singular values $S$ listed above. Insert $a=xw$ and $b=yu$:

$$-\Delta x+v y=E x,\qquad v x=E y .$$

For $v\neq0$, $E=0$ would force $x=0$ and then $y=0$, so $E$ is nonzero and $y=vx/E$. The first equation becomes $-\Delta+v^2/E=E$, or

$$E(E+\Delta)=v^2,\qquad E_\pm=-\frac{\Delta}{2}\pm\sqrt{\frac{\Delta^2}{4}+v^2}. \tag{2}$$

Since the root exceeds $\Delta/2$, $E_+$ lies above zero and $E_-$ lies below $-\Delta$. Each matched pair gives one antibonding and one bonding orbital.

A metal combination with $V^{T}b=0$ keeps $E=0$ and is nonbonding. There are $9-r$ of these. Any donor without a partner would stay at $-\Delta$, and there are $6-r$ of those. The number of orbitals at or below the metal level is thus

$$n_{\text{low}}=r+(6-r)+(9-r)=15-r. \tag{3}$$

With $r=6$ this is nine: six bonding and three nonbonding orbitals. The nonbonding ones are $d_{xy}$, $d_{x^2-y^2}$ and one mixture of s and $d_{z^2}$, which is left over because two metal orbitals share one donor. Nine orbitals hold eighteen electrons.

For the weakest coupling, equation (2) gives

$$E_+=-0.1+\sqrt{0.01+0.00643}=-0.1+0.1282=0.0282\ \text{hartree}.$$

The highest orbital of the low set is at zero, so this is the gap asked for in part (c). Diagonalizing the full $15\times15$ matrix gives the same levels as equation (2), with six orbitals below zero, three at zero and six above.

### Unequal donor energies

The Hückel levels show that the $m=0$ donors lie deeper than the others, so equal donor energies are a simplification. The number nine does not depend on it. Let the donor energies be $-D_i$ with all $D_i>0$, and let $D$ be the diagonal matrix of the $D_i$. The energy expression for amplitudes $a$ and $b$ is

$$-a^{T}Da+2b^{T}Va .$$

With $a'=a-D^{-1}V^{T}b$, completing the square turns this into

$$-a'^{T}Da'+b^{T}VD^{-1}V^{T}b .$$

The first term contributes six negative directions. The second is never negative and has rank $r$, so it contributes $r$ positive and $9-r$ zero directions. Such a change of variables preserves the numbers of positive, zero and negative eigenvalues (Sylvester's law of inertia). There are again $6+(9-r)=15-r$ levels at or below zero. A numerical diagonalization with unequal donor energies also gives nine.

## Comparison

**The count.** The estimate $g+10$ agrees with the full account for all four neutral complexes. The agreement has a simple cause: the assumption of one π electron per carbon is the σ-bond bookkeeping written for a single atom. It holds while every ring carbon is bound to the metal. Suppose instead that one ring bound through three neighbouring carbons, leaving the other two joined by an uncoordinated double bond. The two π electrons of that bond would drop out of the count, and the neutral complex would have $N=g+8$. Nickel would then reach eighteen and iron would have sixteen. The binding mode must therefore be known before electrons are counted.

**The capacity.** The estimate used the metal orbitals alone and gave $2\times9=18$. Equation (3) gives $2(15-r)$, which equals 18 when $r=6$. The six donors do not enlarge the capacity because each adds one bonding orbital to the low set and pushes one metal orbital out of it. If one donor lacked a partner, then $r=5$ and the low set would hold twenty electrons.

**The gap.** The estimate was 0.032 hartree and the model result is 0.0282 hartree, so the estimate is about 14% too high relative to the model result. Equation (2) shows why. Rearranged for the upper level, it reads

$$E_+=\frac{v^2}{\Delta+E_+},\qquad\text{so}\qquad
\frac{v^2/\Delta}{E_+}=1+\frac{E_+}{\Delta}.$$

The coefficient of one is correct for weak coupling, and the relative excess is $E_+/\Delta=0.0282/0.2\approx0.14$. For the strongest coupling, $S=0.705$, the upper level is at 0.0728 hartree and the excess grows to $0.0728/0.2\approx0.36$.

**Filling the levels.** Filled from below, the model gives iron a complete low set. Manganese has one vacancy among the nonbonding orbitals. Cobalt has one electron in an antibonding orbital and nickel has two. The lowest antibonding level is a degenerate pair, so the two electrons of nickel may share an orbital or occupy one each; a model without electron repulsion cannot decide.

The same omission limits the statement about manganese. If the repulsion saved by spreading electrons over more orbitals, with parallel spins, exceeds the cost of crossing the gap, the ground state is not the one obtained by filling from below. The count of 17 stands in either case, since it does not depend on the spin state.

The gap itself belongs to the model. Its size depends on the chosen Gaussian exponents, because they set the overlaps. Real 4s, 4p and 3d orbitals do not share one energy, and separating them moves the levels. The rule is useful where a clear gap remains above the ninth orbital, and it loses its basis where that gap closes. The numerical output below lists the counts, overlaps and levels.

## Calculated quantities

```
Sigma bonds in both rings (number): 20
Pi electrons, neutral ring (number): 5
Pi electrons, ring anion (number): 6
Ring pi levels (|beta|, from alpha): [-2.    -0.618 -0.618  1.618  1.618]
Mn: group 7, Z 25, all electrons 95, valence count 17
   M(2+) valence electrons 5, holes in low set 1, antibonding electrons 0
   charge needed for 18 electrons (e): -1
Fe: group 8, Z 26, all electrons 96, valence count 18
   M(2+) valence electrons 6, holes in low set 0, antibonding electrons 0
   charge needed for 18 electrons (e): +0
Co: group 9, Z 27, all electrons 97, valence count 19
   M(2+) valence electrons 7, holes in low set 0, antibonding electrons 1
   charge needed for 18 electrons (e): +1
Ni: group 10, Z 28, all electrons 98, valence count 20
   M(2+) valence electrons 8, holes in low set 0, antibonding electrons 2
   charge needed for 18 electrons (e): +2
Model ring radius, ring height, C-H length (bohr): 2.3 3.1 2.05
Bond distance cutoff (bohr): 3.0
Gaussian exponents: metal sp, metal d, carbon p (bohr^-2): 0.2 0.5 0.3
Donor depth, coupling scale (hartree): 0.2 0.2
Overlap singular values (no unit): [0.705 0.657 0.608 0.608 0.401 0.401]
Rank of coupling (number): 6
Bonding levels (hartree): [-0.2728 -0.2651 -0.2575 -0.2575 -0.2282 -0.2282]
Nonbonding level (hartree): 0.0000
Antibonding levels (hartree): [0.0282 0.0282 0.0575 0.0575 0.0651 0.0728]
Bonding, nonbonding, antibonding orbitals (number): 6 3 6
Electrons held by the low set (number): 18
Low orbitals with unequal donor energies (number): 9
```
